# The Rashba parameter of rhombohedral GeTe from its valence-band maximum: a program that tests the result

```python
"""Rashba parameter of GeTe from the offset and height of its valence maximum.

Result under test: for H = -B k^2 + alpha (kx sy - ky sx), B = hbar^2/(2m),
the maximum lies at distance k_R from the crossing and E_R above it, and
    alpha = 2 E_R / k_R,   m = hbar^2 k_R^2 / (2 E_R).
A four-band model with gap E_g = 2M, polar term u and velocity parameter v
sizes the error made when alpha is read as the band slope at the crossing.
Energies in eV, wave numbers in 1/angstrom, alpha and v in eV angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ID = np.eye(2)
HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20  # eV angstrom^2


def bands2(k, angle, alpha, B, warp=0.0):
    """Two valence bands from diagonalization, ascending."""
    kx, ky = k * np.cos(angle), k * np.sin(angle)
    h = -B * k**2 * ID + alpha * (kx * SY - ky * SX)
    h = h + warp * k**3 * np.cos(3 * angle) * SZ
    return np.linalg.eigvalsh(h)


def bands4(k, angle, M, u, v):
    """Two valence and two conduction bands, ascending."""
    kx, ky = k * np.cos(angle), k * np.sin(angle)
    h = M * np.kron(SZ, ID)
    h = h + np.kron(SX, u * ID + v * (kx * SY - ky * SX))
    return np.linalg.eigvalsh(h)


def find_top(energy, k_max):
    """Offset and height of the maximum of energy(k), relative to k = 0."""
    r = minimize_scalar(lambda k: -energy(k), bounds=(0, k_max),
                        method="bounded", options={"xatol": 1e-10})
    return r.x, energy(r.x) - energy(0.0)


# ---- inputs and extraction
k_R, E_R = 0.09, 0.23
alpha = 2 * E_R / k_R
mass = HB2_2M * k_R**2 / E_R
B = HB2_2M / mass

# ---- parabolic model: known alpha and mass must be recovered from the bands
for a_in, m_in in [(1.7, 0.30), (alpha, mass)]:
    B_in = HB2_2M / m_in
    for angle in (0.0, 0.4, 1.3):
        kk, ee = find_top(lambda k: bands2(k, angle, a_in, B_in)[1], 0.3)
        assert abs(2 * ee / kk - a_in) < 1e-5 * a_in
        assert abs(HB2_2M * kk**2 / ee - m_in) < 1e-5 * m_in
        pair = bands2(kk, angle, a_in, B_in)
        assert abs(pair[1] - pair[0] - 4 * ee) < 1e-5
# the last pass used the example's values: its maximum must be the input one
assert abs(kk - k_R) < 1e-6 and abs(ee - E_R) < 1e-8
split_parabolic = pair[1] - pair[0]

# ---- four-band model fitted to the same offset and height
gap = 0.6
M = gap / 2
u = np.sqrt(E_R * (E_R + gap))
v = u / k_R
slope_formula = alpha * (E_R + gap) / (2 * E_R + gap)
mass4 = 2 * HB2_2M * M / v**2
split4 = np.sqrt(M**2 + 4 * u**2) - M
for angle in (0.0, 0.7):
    def top4(k):
        return bands4(k, angle, M, u, v)[1]
    kk, ee = find_top(top4, 0.3)
    assert abs(kk - k_R) < 1e-5 and abs(ee - E_R) < 1e-7
    levels = bands4(k_R, angle, M, u, v)
    assert abs(levels[2] - levels[1] - gap) < 1e-9
    assert abs(levels[1] - levels[0] - split4) < 1e-9
    step = 1e-5
    slope_num = (top4(step) - top4(0.0)) / step
    assert abs(slope_num - slope_formula) < 2e-3  # one-sided difference
    d = 1e-3
    curv = (top4(k_R + d) - 2 * top4(k_R) + top4(k_R - d)) / d**2
    assert abs(-2 * HB2_2M / curv - mass4) < 1e-3 * mass4

# twice the mean slope, from local finite differences, is the extracted value
ks = (np.arange(400) + 0.5) * k_R / 400
local = [(top4(k + 1e-5) - top4(k - 1e-5)) / 2e-5 for k in ks]
assert abs(2 * np.mean(local) - alpha) < 1e-3

# large gap: slope at the crossing tends to the extracted value
big = 200.0
u_big = np.sqrt(E_R * (E_R + big))
e_big = [bands4(k, 0.0, big / 2, u_big, u_big / k_R)[1] for k in (0, 1e-5)]
assert abs((e_big[1] - e_big[0]) / 1e-5 / alpha - 1) < 3e-3
# no polar term: no spin splitting
flat = bands4(0.05, 0.3, M, 0.0, v)
assert abs(flat[1] - flat[0]) < 1e-10

# ---- polar term reduced by 10 percent, M and v kept
k_hot, E_hot = find_top(lambda k: bands4(k, 0.0, M, 0.9 * u, v)[1], 0.3)
alpha_hot = 2 * E_hot / k_hot
assert abs(k_hot / k_R - 0.9) < 1e-4 and alpha_hot < alpha

# ---- trigonal warping: extraction along two directions
ratio = 0.1
warp = ratio * alpha / k_R**2
k_w, E_w = find_top(lambda k: bands2(k, 0.0, alpha, B, warp)[1], 1.3 * k_R)
k_n, E_n = find_top(lambda k: bands2(k, np.pi / 6, alpha, B, warp)[1],
                    1.3 * k_R)
assert abs(2 * E_n / k_n - alpha) < 1e-5
alpha_w = 2 * E_w / k_w
assert k_w < 1.25 * k_R  # a true maximum, not the edge of the search

# ---- hole density that fills one valley down to the crossing,
# assuming the same mass along the axis as in the plane
n_cross = k_R**3 / (4 * np.pi) * 1e24
nk, nz = 300, 200
kg = (np.arange(nk) + 0.5) * 2.2 * k_R / nk
zg = (np.arange(nz) + 0.5) * 1.1 * k_R / nz
K, Z = np.meshgrid(kg, zg, indexing="ij")
H = (-B * (K**2 + Z**2))[..., None, None] * ID
H = H + (alpha * K)[..., None, None] * SY
holes = (np.linalg.eigvalsh(H) > 0).sum(axis=-1)
cell = (kg[1] - kg[0]) * (zg[1] - zg[0])
n_count = 2 * np.sum(2 * np.pi * K * holes) * cell / (2 * np.pi)**3 * 1e24
assert abs(n_count / n_cross - 1) < 0.01  # finite momentum grid
n_typical = 1e20

# ---- rounding of the two inputs by half a unit in the last digit
low = 2 * (E_R - 0.005) / (k_R + 0.005)
high = 2 * (E_R + 0.005) / (k_R - 0.005)
kT = const.k * 300 / const.e

print(f"input offset k_R = {k_R:.2f} 1/angstrom")
print(f"input Rashba energy E_R = {E_R:.2f} eV")
print(f"hbar^2/(2 m_e) = {HB2_2M:.4f} eV angstrom^2")
print(f"Rashba parameter 2E_R/k_R = {alpha:.2f} eV angstrom")
print(f"same, converted = {alpha / 10:.3f} eV nm")
print(f"wrong value with full separation 2k_R = {E_R / k_R:.2f} eV angstrom")
print(f"range from input rounding = {low:.2f} to {high:.2f} eV angstrom")
print(f"parabolic coefficient B = {B:.2f} eV angstrom^2")
print(f"parabolic hole mass = {mass:.3f} m_e")
print(f"parabolic spin splitting at k_R = {split_parabolic:.2f} eV")
print(f"four-band: rough gap E_g = {gap:.1f} eV")
print(f"four-band: M = {M:.2f} eV")
print(f"four-band: polar term u = {u:.3f} eV")
print(f"four-band: v = {v:.2f} eV angstrom")
print(f"four-band: slope at Z = {slope_formula:.2f} eV angstrom")
print(f"four-band: slope at Z / extracted = {slope_formula / alpha:.3f}")
print(f"four-band: hole mass at maximum = {mass4:.3f} m_e")
print(f"four-band: spin splitting at k_R = {split4:.2f} eV")
print(f"u reduced by 10 %: k_R = {k_hot:.3f} 1/angstrom")
print(f"u reduced by 10 %: E_R = {E_hot:.3f} eV")
print(f"u reduced by 10 %: 2E_R/k_R = {alpha_hot:.2f} eV angstrom")
print(f"warping ratio chosen = {ratio:.1f}")
print(f"warped direction: k_R = {k_w:.4f} 1/angstrom")
print(f"warped direction: E_R = {E_w:.4f} eV")
print(f"warped direction: 2E_R/k_R = {alpha_w:.2f} eV angstrom")
print(f"unwarped direction: 2E_R/k_R = {2 * E_n / k_n:.2f} eV angstrom")
print(f"thermal energy at 300 K = {kT:.4f} eV")
print(f"E_R / thermal energy = {E_R / kT:.1f}")
print(f"hole density reaching the crossing = {n_cross:.2e} cm^-3")
print(f"same, by counting states = {n_count:.2e} cm^-3")
print(f"rough hole density of GeTe = {n_typical:.0e} cm^-3")
print(f"rough density / crossing density = {n_typical / n_cross:.1f}")
print("tests ok")
```

Output:

```
input offset k_R = 0.09 1/angstrom
input Rashba energy E_R = 0.23 eV
hbar^2/(2 m_e) = 3.8100 eV angstrom^2
Rashba parameter 2E_R/k_R = 5.11 eV angstrom
same, converted = 0.511 eV nm
wrong value with full separation 2k_R = 2.56 eV angstrom
range from input rounding = 4.74 to 5.53 eV angstrom
parabolic coefficient B = 28.40 eV angstrom^2
parabolic hole mass = 0.134 m_e
parabolic spin splitting at k_R = 0.92 eV
four-band: rough gap E_g = 0.6 eV
four-band: M = 0.30 eV
four-band: polar term u = 0.437 eV
four-band: v = 4.85 eV angstrom
four-band: slope at Z = 4.00 eV angstrom
four-band: slope at Z / extracted = 0.783
four-band: hole mass at maximum = 0.097 m_e
four-band: spin splitting at k_R = 0.62 eV
u reduced by 10 %: k_R = 0.081 1/angstrom
u reduced by 10 %: E_R = 0.195 eV
u reduced by 10 %: 2E_R/k_R = 4.80 eV angstrom
warping ratio chosen = 0.1
warped direction: k_R = 0.0925 1/angstrom
warped direction: E_R = 0.2325 eV
warped direction: 2E_R/k_R = 5.03 eV angstrom
unwarped direction: 2E_R/k_R = 5.11 eV angstrom
thermal energy at 300 K = 0.0259 eV
E_R / thermal energy = 8.9
hole density reaching the crossing = 5.80e+19 cm^-3
same, by counting states = 5.80e+19 cm^-3
rough hole density of GeTe = 1e+20 cm^-3
rough density / crossing density = 1.7
tests ok
```
